Total energy and self-adjoint diffusion in the lowest-order spherical-harmonic Boltzmann equation

**Q.** Before you change variables, which equation are you changing? "Lowest order" can hide a good deal.

**A.** The Boltzmann equation for electrons in one isotropic band, the same everywhere, without a magnetic field:

∂f/∂t + v·∇f + (1/ħ)F·∇ₖf = C[f].

The kinetic energy ε depends on k = |k|, and the velocity is v(ε)k̂ with ħv = dε/dk. The force is F = −∇U, where U(r) is the band-edge energy. Counting two spins and Nᵥ equivalent valleys, the density of states is

g = 2Nᵥ·4πk²/(8π³)·dk/dε = Nᵥk²/(π²ħv),

so k² is proportional to gv. I keep two angular terms,

f = f₀(r,ε,t) + k̂·f₁(r,ε,t),

and drop higher harmonics. This is an approximation, whose size must be judged in the example.

**Q.** Averaging the force term over angle is where factors of three and powers of k get lost. Show it.

**A.** Angular averages obey ⟨k̂ᵢ⟩ = 0 and ⟨k̂ᵢk̂ⱼ⟩ = δᵢⱼ/3. The spatial term therefore averages to (v/3)∇·f₁. In the force term, f₀ gives a gradient along k̂, which averages to zero. For the other part write k̂·f₁ = k·a with a = f₁/k. Then

F·∇ₖ(k·a) = F·a + (F·k̂)(k·∂a/∂k).

Its average is

F·a + (k/3)F·∂a/∂k
= F·[f₁/k + (1/3)(∂f₁/∂k − f₁/k)]
= (1/3k²)F·∂(k²f₁)/∂k.

Divide by ħ, use ∂/∂k = ħv∂/∂ε, and replace k² by gv, since the constant of proportionality cancels:

(1/3g)F·∂(gvf₁)/∂ε.

Because g and v do not depend on r, the spatial part is (1/g)∇·(gvf₁/3). With J = gvf₁/3, the flux per unit energy, the averaged equation is

g∂f₀/∂t + (∇ + F∂ε)·J = gC₀.

Here ∂ε means ∂/∂ε, ∇ acts at fixed ε, and C₀ is the averaged collision term.

**Q.** That leaves f₁ unknown.

**A.** Multiply the Boltzmann equation by 3k̂ and average. Streaming acting on k̂·f₁ is even under k → −k, so it drops out of this moment. From f₀ we have v k̂·∇f₀ + v k̂·F∂εf₀, and hence

∂f₁/∂t + v(∇ + F∂ε)f₀ = −f₁/τ.

The right side is a relaxation-time assumption. For nondegenerate electrons and isotropic scattering, 1/τ is the total scattering-out rate, because scattering in has no k̂ component. If f₁ changes slowly compared with τ, its time derivative can be dropped:

f₁ = −τv(∇ + F∂ε)f₀,
J = −D(∇ + F∂ε)f₀, D = gv²τ/3.

D includes the density of states, so it is not the usual diffusion coefficient in cm²/s. It may depend on position through τ. The kinetic-energy equation is

g∂f₀/∂t − (∇ + F∂ε)·[D(∇ + F∂ε)f₀] = gC₀.

**Q.** Expanded, that is an untidy operator: two derivatives in space, two in energy, and two mixed terms. Why should they collapse?

**A.** The four terms are

∇·(D∇f₀) + ∇·(DF∂εf₀) + F·∂ε(D∇f₀) + F·∂ε(DF∂εf₀).

Now label a state by total energy H = ε + U(r) and define h by

f₀(r,ε,t) = h(r,ε + U(r),t).

At fixed ε, moving in r also changes H, so

∇f₀ = ∇h + (∇U)∂h/∂H, ∂εf₀ = ∂h/∂H,

where ∇h is taken at fixed H. Since F = −∇U, the two terms in ∂h/∂H cancel:

(∇ + F∂ε)f₀ = ∇h at fixed H.

The argument used nothing special about f₀, so it holds for each component of J as well. Applying it a second time gives

(∇ + F∂ε)·[D(∇ + F∂ε)f₀] = ∇·[D(r,H−U)∇h].

For steady U the result is

g(H−U)∂h/∂t − ∇·[D(r,H−U)∇h] = gC₀[h].

For one smooth two-dimensional trial case, in dimensionless units, the four kinetic terms are 0.3223, −0.2524, −0.2319 and −0.0769. They sum to −0.2389, and the single term on the right, differentiated separately, gives −0.2389.

**Q.** Then where has field heating gone? In a uniform field it is an energy-diffusion term, and you have no energy derivative left.

**A.** Take f₀ independent of position and F and τ uniform. Then h(r,H) = f₀(H−U) does depend on position at fixed H, with ∇h = F f₀′. A second derivative gives

∇·(D∇h) = F²d(Df₀′)/dε,

which is the heating term. An electron moving at fixed H exchanges potential for kinetic energy, so spatial motion contains the heating. In equilibrium, by contrast, h is proportional to exp(−H/kT). Then ∇h = 0, and the flux vanishes separately at each H. In kinetic energy the same zero is a cancellation between drift and diffusion.

**Q.** You said steady U. What if a radio-frequency signal moves it?

**A.** The spatial cancellation holds at each instant, but the time derivative changes:

∂f₀/∂t at fixed ε = ∂h/∂t at fixed H + (∂U/∂t)∂h/∂H.

The equation acquires g(∂U/∂t)∂h/∂H on its left side. In the trial case, whose potential moves, the three quantities are 0.1140 = 0.1343 − 0.0203. Omitting the last term would be an error.

**Q.** Now for "self-adjoint". Did the new variable create that property?

**A.** No. Let B = ∇ + F∂ε. Because F does not depend on ε, integration by parts over both r and ε gives

⟨u,B·(DBw)⟩ = −∫D(Bu)·(Bw) dr dε,

if the outer boundary terms vanish. At ε = 0 the boundary term vanishes for regular functions because D = 0 there. The right side is unchanged when u and w are exchanged, so the complete kinetic operator is already symmetric in (r,ε).

A single mixed term is not. Take D = ε(1+x), F = −x, u = x(1−x)(1−ε)² and w = x(1+ε)u on the unit square. The complete operator gives −0.01205 in both orders. The term M = ∂x(DF∂ε) gives ⟨u,Mw⟩ = 0.003095 but ⟨w,Mu⟩ = 0.000635.

What the change does is remove the energy derivatives. The operator then splits into one symmetric spatial problem for each H.

**Q.** Symmetric is weaker than self-adjoint. What are the domain and the boundary conditions?

**A.** At each H the domain is the region U(r) < H. Let Lw = −∇·(D∇w). For real functions,

⟨u,Lw⟩ = ∫D∇u·∇w dr − ∮uD(n·∇w)dS.

At outer boundaries impose either zero value or zero normal flux. Fixed nonzero contact values are handled by subtracting a function that carries them. At a turning surface, where U = H, impose zero flux. What remains is a symmetric, non-negative quadratic form. Its closure defines a self-adjoint operator, the Friedrichs extension. With the time derivative included, the operator is g⁻¹L and the inner product has weight g.

**Q.** D vanishes at the turning surface. Doesn't the flux vanish there automatically?

**A.** Not for every solution. Let s be the distance from a turning point where U has nonzero slope, so that ε is proportional to s. Near ε = 0, g varies as s^½ and v² as s. If τ stays finite, D varies as s^(3/2). If acoustic scattering alone acts, with its rate proportional to g, D varies as s. Write D = s^p. The equation (s^p w′)′ = 0 has a constant solution and another with w′ = s^(−p). The second carries unit flux, however small D becomes. It is square-integrable with weight s^½ in both cases, so integrability does not exclude it. Its form integral does:

∫s^p(w′)²ds = ∫s^(−p)ds,

which diverges at s = 0 for p ≥ 1. Physically, no states lie beyond the turning surface to receive the flux.

For an explicit failure take D = a² − x² on 0 < x < a, and w = artanh(x/a)/a. Then w′ = 1/(a²−x²), Dw′ = 1 and Lw = 0. For u = x, Lu = −D′ = 2x. Both functions vanish at x = 0, yet ⟨u,Lw⟩ = 0 while, with y = x/a,

⟨w,Lu⟩ = 2a∫₀¹ y artanh y dy = a.

The last integral is ½, by parts with (y²−1)/2 as the integral of y. For a² = 0.6 the defect found by quadrature is 0.7746, equal to a.

**Q.** What does the separation buy in a one-dimensional device?

**A.** Suppose there is no exchange between different H. In steady state J(H) is then constant in x. From J = −D dh/dx, divide by D and integrate between the contacts:

J(H) = (h_L − h_R)/∫dx/D(x,H−U).

This holds for H above the barrier top; below it a turning point blocks the flux. Each energy behaves as resistances in series. For D = (1.3 − sin²πx)^(3/2) on a unit length and h_L − h_R = 1, a finite-difference solution and this formula both give 0.4482.

**Q.** But optical phonons do change H. Does your structure survive?

**A.** The spatial operator does; the collision term couples the separate problems. Take one phonon energy ħω, occupation N at the lattice temperature, and coupling c. The net rate from H+ħω down to H is

c g(ε)g(ε+ħω)[(N+1)h(H+ħω) − Nh(H)].

Write h = exp(−H/kT)φ. Since (N+1)exp(−ħω/kT) = N, this becomes

W(H)[φ(H+ħω) − φ(H)], W = cN exp(−H/kT)g(ε)g(ε+ħω).

The same W multiplies both values, so the exchange is symmetric too.

Let the contacts be in equilibrium, with bias V lowering the right one. Set b = exp(−qV/kT) and φ = A[b + (1−b)ψ], where ψ is 1 on the left and 0 on the right. Here A is fixed by the contact density n₀ = A∫g exp(−ε/kT)dε, with U = 0 at the left. Define

Q[ψ] = ∫∫{exp(−H/kT)D(∂ψ/∂x)² + W[ψ(H+ħω)−ψ(H)]²}dx dH.

Multiply the steady equation by ψ and integrate by parts in x, shifting H by ħω in one exchange term. The interior terms give Q, and the left contact gives the scaled total flux. Thus the current density is I = qA(1−b)Q. Adding a change δ that vanishes at the contacts gives Q[ψ+δ] = Q[ψ] + Q[δ], since the cross term is zero by the same integration. The solution therefore minimises Q.

**Q.** Can that minimum tell me how much phonon exchange matters?

**A.** Yes, with U, D, A and the bias held fixed. Removing the non-negative exchange term cannot raise the minimum. Restricting ψ to functions of x alone cannot lower it, and makes the exchange term zero. Hence

I_elastic ≤ I_full ≤ I_thermalised.

For the upper limit, integrate D over energy first:

∫D exp(−H/kT)dH = exp(−U/kT)∫D exp(−ε/kT)dε.

Define the mobility by μ = q∫D exp(−ε/kT)dε/[kT∫g exp(−ε/kT)dε]. The series formula then gives

I_thermalised = μkT n₀(1−b)/∫exp(U/kT)dx,

the drift-diffusion current for this fixed potential.

**Q.** Put numbers on it, for a device someone might build.

**A.** Take the gate-induced barrier in the channel of a vertical 4H-SiC junction transistor near pinch-off, at 500 K. The prescribed potential is

U = 0.4 eV sin²(πx/L) − 0.2 eV sin²(πx/2L), L = 1000 nm,

for a bias of 0.2 V. The contact density is 10¹⁶ cm⁻³. The material inputs are rough typical values: three valleys, a density-of-states mass of 0.39 m₀ per valley, nonparabolicity 0.3 eV⁻¹ and a phonon energy of 0.085 eV. The scattering strengths are also rough: c g(0.1 eV) = 3×10¹³ s⁻¹ for the phonon exchange, and an acoustic rate of 6×10¹² s⁻¹ at 0.1 eV and 300 K, proportional to g and to temperature. Acoustic scattering is treated as elastic.

The model mobility is 213 cm²/Vs at 500 K, and kT = 0.0431 eV. The barrier top is at 0.306 eV. Its effective width, defined by ∫exp[(U−U_top)/kT]dx, is 193 nm. For the thermalised limit,

exp(0.3062/0.04309) ≈ 1.22×10³,
∫exp(U/kT)dx ≈ 193 nm × 1.22×10³ ≈ 0.0235 cm,
1 − b = 1 − exp(−0.2/0.04309) ≈ 0.990,
qn₀μ(kT/q) ≈ 1.60×10⁻³ × 213 × 0.0431 ≈ 0.0147 A/cm,
I_thermalised ≈ 0.0147 × 0.990/0.0235 ≈ 0.62 A/cm².

Solving the coupled problem in x and H gives 0.59 A/cm². Without inelastic exchange, but with the same D, the current is 0.24 A/cm². The full result is about 4% below the thermalised limit; halving the mesh resolution in both variables changes it by 0.4%.

**Q.** Removing exchange costs more than half the current. Where do the phonons act?

**A.** Follow the mean H carried by the current, ∫HJdH/∫JdH. It is 0.074 eV near the left contact, 0.378 eV near the barrier top and −0.128 eV near the right contact. The spatial operator conserves the flux at each H, so these changes come from phonon exchange. Electrons gain on average 0.304 eV from the lattice going uphill and return 0.506 eV going downhill. The difference, about 0.2 eV, is the work done by the bias. In the elastic limit, electrons entering below the barrier top cannot cross.

**Q.** Is the two-harmonic expansion itself safe here?

**A.** It is reasonable, not negligible in error. The ratio ∫gvf₁dε/∫gvf₀dε reaches 0.25. If the next harmonic fell by the same factor it would be about 0.06 of f₀; that is an estimate, not a calculation of f₂. These are averages over energy. At single energies that carry an appreciable part of the current, f₁/f₀ is larger, up to about 0.38 on the downhill side near the phonon energy, where the same estimate gives about 0.14. At the barrier, the mean free path at ε = 1.5kT is 17 nm against a width of 193 nm. The current is 8% of the one-way thermal flux over the top, consistent with diffusive crossing. At 10 GHz, ωτ is 0.003 for the τ that corresponds to the mobility, and below 0.02 at every energy in the model, so dropping ∂f₁/∂t is a small matter, though the moving-potential term must still be kept.

**Q.** And how close is this to a real silicon carbide transistor?

**A.** The model mobility at 300 K is 722 cm²/Vs, somewhat below the rough 900 cm²/Vs of lightly doped material. The scattering is simplified as well. Polar optical phonons, which are important in 4H-SiC, favour small-angle scattering. Scattering in then also feeds f₁, and a single τ equal to the inverse total rate is only a fitted description. The isotropic mass is another simplification: with a rough c-axis mass of 0.33 m₀ and unchanged scattering rates, D along that axis rises by a factor of 1.18, moving the thermalised limit from 0.62 to about 0.73 A/cm². A second conduction band, roughly 0.12 eV higher, has a Boltzmann factor of 0.06 before its density of states is counted. Ionised impurities at the contact density add about 1% to the momentum-relaxation rate at 1.5kT. They act more strongly on slower electrons, and a Born estimate lowers the mobility by roughly 3% with the screening at the contact and 5% with the weaker screening at the barrier; the second figure is only indicative, because the screening length there, about 1.7 µm, exceeds both the device length and the 46 nm spacing between impurities. Their total scattering rate is much larger, but most of it is small-angle scattering that hardly relaxes momentum. Tunnelling, at a relative 3×10⁻⁵ (4×10⁻⁵ with the c-axis mass), and degeneracy, with a largest occupation of 2×10⁻⁴, are smaller still. A 10 K rise with potential and contact density fixed increases the current by 11%.

The current is also sensitive to the prescribed one-dimensional potential. A real gate and its fixed charges set the barrier in two or three dimensions. Lowering the barrier top by 10 meV, with its effective width held fixed, multiplies the thermalised current by exp(0.010/0.0431) ≈ 1.26. The example also covers the injection region alone, far below breakdown: its peak field is 0.015 MV/cm, against a rough breakdown field of 3 MV/cm. Even that peak is not strictly a low field. Applied uniformly in this two-harmonic model, it would raise the mean kinetic energy by about 7% and lower the mobility by about 10%. Near breakdown, a single isotropic band with two harmonics would no longer be a sound basis, although the change to total energy would still remove the energy derivative due to a steady force from the streaming terms. With higher harmonics, the force would remain in terms that turn the electron's direction.

Computed results

```
Projection, largest error: 1.2e-09
Kinetic form, space-space term: 0.322303
Kinetic form, space-energy term: -0.252407
Kinetic form, energy-space term: -0.231930
Kinetic form, energy-energy term: -0.076905
Sum of the four terms: -0.238939
Total-energy diffusion term: -0.238939
Time derivative at fixed kinetic energy: 0.114032
Time derivative at fixed total energy: 0.134301
Moving-potential term: -0.020269
Whole operator <u,Aw>, <w,Au>: -0.012050, -0.012050
One mixed term <u,Mw>, <w,Mu>: 0.003095, 0.000635
Turning point, regular pair: 0.063617, 0.063617
Turning point, defect of log solution: 0.774597
Fixed-H flux, solved and formula: 0.448200, 0.448199
Rough masses (m0): 0.58, 0.31, 0.33 (c axis)
Density-of-states mass per valley: 0.390 m0; valleys: 3
Nonparabolicity: 0.3 1/eV; phonon energy: 0.085 eV
Acoustic rate at 0.1 eV, 300 K: 6.0e+12 1/s
Optical strength at 0.1 eV: 3.0e+13 1/s
Length: 1000 nm; barrier parameter: 0.4 eV
Bias: 0.2 V; contact density: 1.0e+16 cm^-3
Temperature: 500 K; kT: 0.04309 eV
Phonon occupation: 0.1615
Mobility at 300 K: 722 cm2/Vs
Mobility at 500 K: 213 cm2/Vs
Barrier top: 0.3062 eV at 460.1 nm
Effective barrier width: 193.1 nm
Mean free path at 1.5 kT: 16.8 nm
Current, no inelastic exchange: 0.2348 A/cm2
Current, full phonon exchange: 0.5948 A/cm2
Current, thermalised limit: 0.6169 A/cm2
Current, drift-diffusion formula: 0.6169 A/cm2
Current, elastic integral: 0.2381 A/cm2
Full current, coarse mesh: 0.5970 A/cm2
Relative spread of current along x: 2.4e-11
Mean H carried at 2.5 nm: 0.0737 eV
Mean H carried at 462.5 nm: 0.3776 eV
Mean H carried at 997.5 nm: -0.1279 eV
Largest first-harmonic share 3J/<v f0>: 0.254
Full current / thermionic limit: 0.084
Tunnelling correction at barrier top: 3.4e-05
Largest occupation at contact: 2.4e-04
Mass anisotropy, c-axis diffusion factor: 1.182
Second band at rough 0.12 eV, factor: 0.062
Impurity / phonon rate at 1.5 kT: 0.011
Mobile-charge potential at barrier: 0.071 mV
Peak field: 0.0148 MV/cm; rough breakdown: 3.0 MV/cm
Current ratio for 10 K rise: 1.110
Omega tau at 10 GHz: 0.0030
```
